# Fermi energy of one conduction electron in a 64-atom GaAs cell

**Question**

I am studying a shallow donor in GaAs with a 64-atom cubic supercell, which puts one electron in the conduction band. To see how badly the band filling distorts my energies, I tried to estimate the Fermi energy above the band minimum from the free-electron formula with the effective mass 0.067. The result is over 4 eV, several times the band gap, which I find hard to believe. I was told to use "Kane nonparabolicity", but I don't see where that relation comes from or how far it can be trusted at such energies. How do I do this calculation properly, and is the result what a real GaAs supercell would show?

**Answer**

Your arithmetic is right for a parabolic band: it gives about 4.3 eV. A Kane band with the same mass gives about 2 eV. Both numbers assume, however, that the valley at \(\Gamma\) is the only place the electron can go. GaAs has other conduction valleys a few tenths of an eV higher, and with them the estimate drops to about 0.66 eV.

I take independent electrons, equal spin populations, zero temperature and a dense k-mesh. The donor potential is ignored and its charge is spread into a uniform background. Energies \(E\) are measured from the \(\Gamma\) conduction minimum, masses are in units of the free-electron mass \(m_e\), and

\[
T_0=\frac{\hbar^2}{2m_e}=0.0381\ \text{eV nm}^2 .
\]

**The Fermi wavevector**

Your cell is \(2\times2\times2\) conventional cubes of eight atoms. With the rough lattice constant \(a=0.565\) nm, its side is \(L=2a=1.130\) nm and its volume is \(V=L^3=1.443\ \text{nm}^3\). One electron per cell is a density

\[
n=\frac1V=0.693\ \text{nm}^{-3}=6.9\times10^{20}\ \text{cm}^{-3}.
\]

Take a crystal of \(N\) supercells with periodic boundaries. Each allowed wavevector occupies a volume \((2\pi)^3/(NV)\) of k-space and holds two electrons. The \(N\) electrons fill a sphere of radius \(k_F\), so

\[
2\cdot\frac{4\pi k_F^3}{3}\cdot\frac{NV}{(2\pi)^3}=N
\quad\Rightarrow\quad
\frac{k_F^3V}{3\pi^2}=1 .
\]

Hence

\[
k_F=\left(\frac{3\pi^2}{V}\right)^{1/3}=2.738\ \text{nm}^{-1}.
\]

The supercell's own Brillouin zone is a cube of half-width \(\pi/L\), and \(k_FL/\pi=(3/\pi)^{1/3}=0.985\). The sphere therefore just fits inside. For an isolated isotropic valley, the electron half fills the lowest folded band.

**The parabolic valley**

With \(m=0.067\), the energy at \(k_F\) is

\[
\gamma=\frac{T_0k_F^2}{m}
=\frac{0.0381\times2.738^2}{0.067}
=4.26\ \text{eV}.
\]

This is your number. The small mass makes it large, because the electron must spread over the same k-space volume whatever its mass.

**Where the Kane relation comes from**

A light conduction mass arises largely from coupling to the valence band across the gap \(E_g\). The smallest model that contains this has one conduction state at energy 0 and one valence state at \(-E_g\), coupled by a term proportional to \(k\):

\[
H=\begin{pmatrix}0&Pk\\Pk&-E_g\end{pmatrix}.
\]

Its eigenvalues satisfy

\[
(0-E)(-E_g-E)-P^2k^2=0
\quad\Rightarrow\quad
E(E+E_g)=P^2k^2 .
\]

Near \(k=0\) the conduction energy is small compared with \(E_g\), so \(E\simeq P^2k^2/E_g\). This must equal \(T_0k^2/m\), which fixes \(P^2=E_gT_0/m\). Put this back and divide by \(E_g\):

\[
E\left(1+\frac{E}{E_g}\right)=\frac{T_0k^2}{m}.
\]

At \(k=k_F\) the right side is the parabolic energy \(\gamma\). Multiplying by \(E_g\) gives \(E^2+E_gE-E_g\gamma=0\), with roots \([-E_g\pm\sqrt{E_g^2+4E_g\gamma}]/2\). The minus sign belongs to the valence band. The conduction root is

\[
E_F=\frac{-E_g+\sqrt{E_g^2+4E_g\gamma}}{2}.
\]

With the rough gap \(E_g=1.5\) eV,

\[
E_F=\frac{-1.5+\sqrt{1.5^2+4(1.5)(4.262)}}{2}
=1.89\ \text{eV}.
\]

The two limits show why the change is so large:

- For \(\gamma\ll E_g\), expanding the root gives \(E_F\simeq\gamma-\gamma^2/E_g\), a small correction to the parabola.
- For \(\gamma\gg E_g\), it gives \(E_F\simeq\sqrt{E_g\gamma}-E_g/2\). Since \(\gamma\propto k_F^2\), the energy now grows linearly with \(k_F\).

Here \(\gamma/E_g\) is about 2.8, so the small-\(\gamma\) expansion is useless and the full root is needed.

Both results can be checked without the sphere formula by listing the discrete k-states of a crystal of \(80^3\) supercells and filling them from the bottom. The highest occupied energy comes out at 4.260 eV for the parabola, against 4.262 eV from the formula. For the Kane band, whose energies were found by diagonalizing \(H\), it agrees with the formula at 1.887 eV.

**How firm is "about 2 eV"?**

The matrix above omits the ordinary kinetic energy \(T_0k^2\). Add it to both diagonal elements and define \(\varepsilon=E-T_0k^2\). The eigenvalue equation becomes \(\varepsilon(\varepsilon+E_g)=P^2k^2\). At small \(k\),

\[
E\simeq T_0k^2+\frac{P^2k^2}{E_g},
\]

so keeping the same mass now requires \(P^2=E_gT_0(1/m-1)\). At \(k_F\) we have \(T_0k_F^2=m\gamma\) and \(P^2k_F^2=E_g\gamma(1-m)\). Therefore

\[
E_F=m\gamma+\frac{-E_g+\sqrt{E_g^2+4E_g\gamma(1-m)}}{2}
=2.09\ \text{eV}.
\]

Spin–orbit coupling also splits the valence states. The p-like state that couples to the conduction band is shared between the light-hole level at \(-E_g\) and the split-off level at \(-E_g-\Delta\). The squared weights are 2/3 and 1/3, from combining orbital and spin angular momentum. Eliminating the two valence amplitudes from the eigenvalue equations gives

\[
\varepsilon=P^2k^2\left[\frac{2/3}{\varepsilon+E_g}+\frac{1/3}{\varepsilon+E_g+\Delta}\right].
\]

The mass at small \(k\) again fixes the coupling:

\[
\frac1m=1+\frac{P^2}{T_0}\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right].
\]

For \(\Delta=0.34\) eV the solution at \(k_F\) is \(E_F=2.13\) eV. The three versions, all with the same gap and band-edge mass, span 1.89 to 2.13 eV, so "about 2 eV" is as precise as this family of models allows. All three leave out coupling to higher conduction bands. The real band cannot follow the ever-rising Kane curve all the way out: toward L, for example, it must bend over and come down to a minimum only a few tenths of an eV above \(\Gamma\). At this wavevector the real band is far from isotropic: it falls well below the Kane curve toward L and can stay close to it toward X. The number is therefore an extrapolation, and probably too high as a Fermi energy.

**The other valleys change the answer**

GaAs also has conduction minima at the L and X points. They are present in your supercell calculation. The supercell's reciprocal vectors are multiples of \(\pi/a\) along each axis, while L is \((\pi/a)(1,1,1)\) and X is \((2\pi/a)(1,0,0)\). Both fold onto the supercell's \(\Gamma\) point.

I use these rough values:

- L: minimum at \(E_L=0.3\) eV, longitudinal and transverse masses 1.9 and 0.075, four valleys.
- X: minimum at \(E_X=0.5\) eV, masses 1.3 and 0.23, three valleys.

The valley numbers come from eight half-ellipsoids at the L points and six at the X points.

At an energy \(e\) above its minimum, a parabolic valley fills an ellipsoid with semi-axes \(\sqrt{m_le/T_0}\), \(\sqrt{m_te/T_0}\) and \(\sqrt{m_te/T_0}\). Its volume is \(4\pi/3\) times their product. Multiplying by \(2/(2\pi)^3\) gives the electron density in one valley:

\[
\frac{2}{(2\pi)^3}\,\frac{4\pi}{3}\sqrt{m_lm_t^2}\left(\frac{e}{T_0}\right)^{3/2}
=\frac{\sqrt{m_lm_t^2}}{3\pi^2}\left(\frac{e}{T_0}\right)^{3/2}.
\]

For the Kane valley, \(k^2=mE(1+E/E_g)/T_0\), and the density is \(k^3/3\pi^2\). The total density of electrons below \(E\), for \(E\) above both side minima, is then

\[
N(E)=\frac{1}{3\pi^2T_0^{3/2}}
\Big\{\big[mE(1+E/E_g)\big]^{3/2}
+4\sqrt{m_lm_t^2}\Big|_L(E-E_L)^{3/2}
+3\sqrt{m_lm_t^2}\Big|_X(E-E_X)^{3/2}\Big\}.
\]

A side-valley term is absent when \(E\) lies below that valley's minimum. Solving \(N(E_F)=n\) numerically gives

\[
E_F=0.66\ \text{eV}.
\]

At this level the three terms are about 0.07, 0.40 and 0.22 nm\(^{-3}\), which add up to the required 0.69 nm\(^{-3}\). The \(\Gamma\) valley holds 10% of the electron, L 58% and X 32%. Counting discrete states with the same k-space density as before, on a grid aligned with the axes of each ellipsoid, gives 1.001 electrons per supercell below this energy.

The prefactors explain why \(\Gamma\) holds so little. (X holds less than L, despite its larger prefactor, because its minimum is higher.) For \(\Gamma\), \(m^{3/2}=0.017\). The corresponding factors for all L and all X valleys are 0.41 and 0.79. Once the level passes their minima, the side valleys offer far more states per unit energy. The weakness of the Kane extrapolation also matters much less here, because \(\Gamma\) is filled only to 0.66 eV and holds a tenth of the charge.

**What enters your total energy**

The Fermi energy is the energy of the last electron added. A total energy per cell contains the mean over occupied states. For the parabola,

\[
\langle E\rangle=\gamma\,
\frac{\int_0^{k_F}(k/k_F)^2k^2\,dk}{\int_0^{k_F}k^2\,dk}
=\frac35\gamma=2.56\ \text{eV}.
\]

For any band, the density of states is \(dN/dE\). Integrating by parts, with \(N(0)=0\) and \(N(E_F)=n\),

\[
\langle E\rangle=\frac1n\int_0^{E_F}E\,\frac{dN}{dE}\,dE
=E_F-\frac1n\int_0^{E_F}N(E)\,dE .
\]

This gives 1.30 eV for the isolated Kane valley and 0.53 eV with the side valleys. In the dilute limit, and without donor binding, the electron would sit at the band minimum with \(E=0\). Within this rigid-band picture, the mean is therefore the spurious filling energy per cell. Correcting a real calculation with the parabolic 2.56 eV would overshoot the three-valley estimate by about 2 eV.

Use the eigenvalues and occupations of your own calculation for the correction: sum the occupied conduction energies with the k-point weights, measured from the conduction minimum of the pure host after aligning the electrostatic potentials of the two calculations. The mesh matters. If you sample only the supercell's \(\Gamma\) point, the electron occupies the lowest state there, which in this model is the band minimum. The filling energy is then zero, and subtracting a dense-mesh estimate would introduce an error.

**Spin, temperature and cell size**

If the calculation forces full spin polarization, each k-state holds one electron instead of two. The condition becomes \(N(E_F)=2n\), and the level rises to 0.81 eV. This counts band filling alone, without any exchange splitting.

At 300 K, with the gap and valley positions held fixed, the chemical potential is 0.654 eV, compared with 0.656 eV at zero temperature. The thermal energy is 0.026 eV, so the electrons remain strongly degenerate and heating hardly moves the level.

A larger cell lowers the density. The L valleys empty when the \(\Gamma\) valley alone can hold one electron below \(E_L\):

\[
V=\frac{3\pi^2T_0^{3/2}}{\big[mE_L(1+E_L/E_g)\big]^{3/2}}
=58.8\ \text{nm}^3,
\]

or about 2600 atoms. In this model, the single-valley Kane formula applies at zero temperature from that size upward. Even there the Fermi energy is still 0.3 eV at the threshold, so band filling has not vanished.

**Comparison with real GaAs**

The masses, gap and valley positions above are rough but typical. The density is not: \(6.9\times10^{20}\ \text{cm}^{-3}\) is far above the free-electron densities reached in ordinary n-type GaAs, which extend to roughly \(10^{19}\ \text{cm}^{-3}\). It is a product of the small cell. Of the refinements of the Kane estimate tried here, adding the L and X valleys is by far the largest: it lowers the Fermi energy by 1.2 eV, while the free-electron term and spin–orbit coupling together raise it by about 0.2 eV. The 0.66 eV is still a model value, and it is sensitive to the valley positions: with L and X minima at 0.24 and 0.32 eV instead of 0.3 and 0.5 eV, the same formula gives 0.53 eV. The model also keeps the side valleys parabolic. Valleys that flatten away from their minima hold more electrons and would lower the level further. For bands close to the measured ones, treat 0.66 eV as uncertain by about 0.2 eV, and more likely too high than too low. This range does not cover a supercell computed with a local or semilocal functional, which typically shrinks the gap at \(\Gamma\) more than at L and X, so that the side valleys sit higher and the \(\Gamma\) mass is lighter. With illustrative inputs \(m=0.035\), \(E_g=0.5\), \(E_L=0.5\) and \(E_X=0.9\) eV and unchanged side-valley masses, the same formula gives 0.94 eV. The donor potential, exchange and correlation are omitted, and I have not estimated their effects. If your calculated band structure has different valley offsets, masses or gap, put those into \(N(E)\) before comparing. The numerical output below lists the inputs and results to more digits than the model can justify physically.

## Table of computed values

```
Lattice constant (rough input): 0.565 nm
Gamma mass (input): 0.067 m_e
Gap (rough input): 1.50 eV
Spin-orbit splitting (rough input): 0.34 eV
L minimum (rough input): 0.30 eV
L masses, long./trans. (rough): 1.90, 0.075 m_e
X minimum (rough input): 0.50 eV
X masses, long./trans. (rough): 1.30, 0.230 m_e
hbar^2/(2 m_e): 0.038100 eV nm^2
Supercell side: 1.130 nm
Supercell volume: 1.4429 nm^3
Electron density: 0.6931 nm^-3 = 6.931e+20 cm^-3
Fermi wavevector: 2.7378 nm^-1
Parabolic Fermi energy: 4.262 eV
Parabolic, by state counting: 4.260 eV
Parabolic mean energy: 2.557 eV
Kane Fermi energy: 1.887 eV
Kane, by state counting: 1.887 eV
Kane mean energy: 1.301 eV
Kane with free-electron term: 2.090 eV
Kane with free term and spin-orbit: 2.129 eV
Fermi energy with L and X valleys: 0.656 eV
Gamma share of the electron: 10.4 %
L share of the electron: 57.7 %
X share of the electron: 31.9 %
Counted electrons per cell at that level: 1.0013
Mean energy with L and X valleys: 0.530 eV
Fermi energy, fully spin-polarized: 0.805 eV
Temperature of use: 300 K
Thermal energy kT: 0.0259 eV
Chemical potential at that temperature: 0.654 eV
Cell volume for Fermi level at L minimum: 58.8 nm^3
Atoms in that cell: 2607
```
